# Does lower damping always speed up spin-torque switching?

**Q:** I am choosing between two free layers for a perpendicular magnetic tunnel junction. They differ only in Gilbert damping, 0.010 against 0.005. Damping opposes the spin torque, so the low-damping layer must switch faster. Is there anything more to say?

**A:** What will you hold fixed when you compare them: the current in microamperes, or the current as a multiple of each layer's own critical current?

**Q:** I would run each at 1.4 times its critical current, to give both the same margin. Surely the choice cannot change which one is faster?

**A:** Let us derive the time and see. Treat the free layer as one rigid moment \(\mu=M_sV\) with direction \(\mathbf m\), and let \(\theta\) be its angle from the easy axis \(+\mathbf z\). The energy is \(E=-\tfrac12\mu B_km_z^2\), so the anisotropy field is \(B_km_z\mathbf z\) and the barrier is \(E_b=\tfrac12\mu B_k\). The current is polarized along the same axis. I leave out in-plane fields and the field-like torque, and for now thermal noise during the pulse.

A current \(I\) brings \(I/e\) electrons per second. With efficiency \(\eta\), taken as independent of angle, they transfer transverse angular momentum at the rate \((I/e)\eta(\hbar/2)\sin\theta\). The layer's angular momentum has magnitude \(\mu/\gamma\), with \(\gamma>0\), so \(\mathbf m\) turns at the rate \(\gamma b\sin\theta\), where

\[
b=\frac{\hbar\eta I}{2e\mu}.
\]

I take \(I>0\) for the polarity that pushes \(\mathbf m\) towards \(-\mathbf z\). The equation of motion is

\[
\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf T=-\gamma B_km_z\,\mathbf m\times\mathbf z+\gamma b\,\mathbf m\times(\mathbf m\times\mathbf z).
\]

**Q:** The unknown \(\dot{\mathbf m}\) is on both sides.

**A:** Take the cross product with \(\mathbf m\). Since \(\mathbf m\cdot\dot{\mathbf m}=0\), we have \(\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}\), and so \(\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}\). Substituting this back gives

\[
(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T .
\]

Now take the \(z\) component. The vector \(\mathbf m\times\mathbf z\) has none. The vector \(\mathbf m\times(\mathbf m\times\mathbf z)=m_z\mathbf m-\mathbf z\) has \(m_z^2-1=-\sin^2\theta\). One more product with \(\mathbf m\) returns \(-\mathbf m\times\mathbf z\), which again has none. Hence

\[
(1+\alpha^2)\dot m_z=-\gamma b\sin^2\theta+\alpha\gamma B_km_z\sin^2\theta .
\]

With \(m_z=\cos\theta\) and \(\dot m_z=-\sin\theta\,\dot\theta\),

\[
\dot\theta=\frac{\gamma\sin\theta}{1+\alpha^2}\,(b-\alpha B_k\cos\theta).
\]

The precession has dropped out because of the axial symmetry. Near \(\theta=0\) the angle grows at the rate \(\gamma(b-\alpha B_k)/(1+\alpha^2)\), so the upright state becomes unstable at \(b=\alpha B_k\). Inserting \(b\) and using \(\mu B_k=2E_b\),

\[
I_c=\frac{2e\mu\,\alpha B_k}{\hbar\eta}=\frac{4e\,\alpha E_b}{\hbar\eta}.
\]

**Q:** So the bracket \(b-\alpha B_k\cos\theta\) is drive minus damping. Lower \(\alpha\) makes it larger, which is my point.

**A:** It does if \(b\) stays put. But \(I_c\) is proportional to \(\alpha\). If you halve the damping and keep \(i=I/I_c\), you also halve \(b\). Then drive, damping and their difference are all halved:

\[
b-\alpha B_k\cos\theta=\alpha B_k\,(i-\cos\theta).
\]

**Q:** Then at my fixed margin the low-damping layer is the slower one. By exactly a factor of two?

**A:** Nearly. Separate the variables, with \(u=\cos\theta\) and \(d\theta=-du/\sin\theta\). The time from \(u_0\) down to \(u_1\) is

\[
t=\frac{1+\alpha^2}{\gamma}\int_{u_1}^{u_0}\frac{du}{(1-u^2)(b-\alpha B_ku)}
=\frac{1+\alpha^2}{\alpha\gamma B_k}\int_{u_1}^{u_0}\frac{du}{(1-u^2)(i-u)} .
\]

The last integral contains no \(\alpha\). At fixed \(i\), \(B_k\) and end points, therefore, \(t\propto(1+\alpha^2)/\alpha\). The derivative of this factor is \(1-1/\alpha^2\), which is negative for \(\alpha<1\), so lower damping means a longer time throughout that range. Above \(\alpha=1\) the trend reverses.

**Q:** Does lower damping at least win every time when the current is fixed?

**A:** Yes, above threshold, if switching means reaching the equator, \(u_1=0\). Differentiate the part of the first integrand that contains \(\alpha\), at constant \(b\):

\[
\frac{\partial}{\partial\alpha}\,\frac{1+\alpha^2}{b-\alpha B_ku}
=\frac{2\alpha(b-\alpha B_ku)+(1+\alpha^2)B_ku}{(b-\alpha B_ku)^2}
=\frac{2\alpha b+(1-\alpha^2)B_ku}{(b-\alpha B_ku)^2}.
\]

For \(0\le u\le1\) and \(\alpha\le1\) the numerator is positive at sight. For \(\alpha>1\), use \(b>\alpha B_k\) and \(u\le1\): it exceeds \(2\alpha^2B_k-(\alpha^2-1)B_k=(\alpha^2+1)B_k>0\). Every part of the path to the equator thus takes longer when damping rises.

**Q:** Why stop at the equator? I want the moment to end up pointing down.

**A:** Without noise, once past the equator the moment relaxes to \(-\mathbf z\) even if the pulse ends. With noise the equator is only the top of the barrier. For the barrier of \(38\,k_BT\) used below, a pulse that ends at \(m_z=0\) leaves an even chance of falling back; the chance is about 20% at \(m_z=-0.1\) and 0.5% at \(m_z=-0.3\). A real pulse must therefore run somewhat past the equator. For the cases below, reaching \(m_z=-0.3\) adds 0.2 to 0.5 ns to the noise-free times and leaves their order unchanged. If you want to time the second half under current as well, note that damping helps there, because \(\cos\theta<0\). Pair each \(u\) with its mirror value \(-u\):

\[
\frac{1+\alpha^2}{b-\alpha B_ku}+\frac{1+\alpha^2}{b+\alpha B_ku}
=\frac{2b(1+\alpha^2)}{b^2-\alpha^2B_k^2u^2}.
\]

This still increases with \(\alpha\): what damping costs on the way up outweighs what it returns on the way down. For an end point at \(-v\) with \(0\le v\le u_0\), the path consists of such pairs plus an unpaired stretch from \(v\) to \(u_0\), which also lengthens with \(\alpha\). So the fixed-current statement holds for any end point from the equator to the mirror image of the start.

**Q:** And beyond the mirror image?

**A:** It can fail. Near \(-\mathbf z\) the remaining angle shrinks at the rate \(\gamma(b+\alpha B_k)/(1+\alpha^2)\), which is lower for lower damping when \(\alpha\) is small. Take \(B_k=500\) mT, a start at 9.30°, a strong torque field \(b=50\) mT, and ask for an end only 0.001 rad from \(-\mathbf z\). Integrating the full vector equation gives 1.10 ns for \(\alpha=0.010\) and 1.12 ns for \(\alpha=0.005\). The low-damping layer is 2% slower at the same current, because more than 70% of the time is spent past the equator. This marks a limit of the proof rather than a working point. For the junction considered below, 50 mT needs 216 μA and about 2.1 V, beyond breakdown, and 0.001 rad is far inside the thermal spread of 0.16 rad. At the 30.3 μA used there, the order flips only for an end about \(10^{-7}\) rad from \(-\mathbf z\).

**Q:** Let us go back to the equator. Can I have a formula rather than an integral?

**A:** Split the integrand into partial fractions. Multiplying by each factor in turn and setting \(u=1\), \(-1\) and \(i\) gives

\[
\frac{1}{(1-u^2)(i-u)}=\frac{1}{2(i-1)}\frac1{1-u}+\frac{1}{2(i+1)}\frac1{1+u}-\frac{1}{i^2-1}\frac1{i-u}.
\]

Integrating each term,

\[
t=\frac{1+\alpha^2}{\alpha\gamma B_k}\,[F(u_0)-F(u_1)],
\]
\[
F(u)=-\frac{\ln(1-u)}{2(i-1)}+\frac{\ln(1+u)}{2(i+1)}+\frac{\ln(i-u)}{i^2-1}.
\]

For a small starting angle, put \(1-u_0\approx\theta_0^2/2\), \(1+u_0\approx2\) and \(i-u_0\approx i-1\). The last step needs \(\theta_0^2/2\ll i-1\). With \(u_1=0\), and with \(1/(i-1)\) taken out as a factor, what remains is

\[
\tfrac12\ln2-\ln\theta_0+\frac{i-1}{i+1}\,\frac{\ln2}{2}-\frac{1}{i+1}\ln\frac{i}{i-1}.
\]

Writing \((i-1)/(i+1)=1-2/(i+1)\) collects the terms in \(\ln2\), and since \(\alpha B_k(i-1)=b-\alpha B_k\),

\[
t\approx\frac{1+\alpha^2}{\gamma(b-\alpha B_k)}\left[\ln\frac{2}{\theta_0}-\frac{1}{i+1}\ln\frac{2i}{i-1}\right].
\]

The prefactor is the growth time of a small tilt. The bracket counts how many growth times are needed.

**Q:** Where does \(\theta_0\) come from? If low damping lets the moment fluctuate more, it would start further out.

**A:** In equilibrium it does not. Damping sets how quickly fluctuations come and go, while their size follows from the Boltzmann distribution, which contains no \(\alpha\). A small tilt costs \(\tfrac12\mu B_k\theta^2=E_b\theta^2\), shared between two transverse components with \(\tfrac12k_BT\) each. Hence \(\langle\theta^2\rangle=k_BT/E_b\). I use this rms angle for both layers. It is the small-tilt value; for the barrier below, the exact Boltzmann rms angle is 9.46° rather than 9.30°, which would shorten the times of A, B and C by about 1%.

**Q:** Then put in numbers for my junction.

**A:** I take rough values of the CoFeB/MgO type: diameter 20 nm, thickness 2 nm, \(M_s=1000\) kA/m, \(B_k=500\) mT, 300 K. The barrier is \(E_b=0.980\) eV, or \(37.9\,k_BT\), so \(\theta_0=1/\sqrt{37.9}=0.162\) rad, which is 9.30°. For electrodes of polarization \(P=0.6\) and a start in the parallel state, I use \(\eta=P/(1+P^2)=0.441\). With \(E_b=1.571\times10^{-19}\) J, the layer with \(\alpha=0.010\) has

\[
I_c=\frac{4(1.602\times10^{-19})(0.010)(1.571\times10^{-19})}{(1.055\times10^{-34})(0.441)}\ \text{A}\approx21.6\ \mu\text{A}.
\]

The layer with \(\alpha=0.005\) has 10.8 μA. Compare three cases:

- **A**, \(\alpha=0.010\), 30.3 μA, \(i=1.4\): the drive is 7.0 mT, the damping field \(\alpha B_k\) is 5.0 mT, and 2.0 mT is left.
- **B**, \(\alpha=0.005\), the same 30.3 μA, now \(i=2.8\): \(7.0-2.5=4.5\) mT is left.
- **C**, \(\alpha=0.005\), 15.1 μA, again \(i=1.4\): \(3.5-2.5=1.0\) mT is left.

For A the growth time is \(1/(1.761\times10^{11}\times0.0020)\) s \(=2.84\) ns. The bracket is \(\ln(2/0.162)-(\ln7)/2.4=2.51-0.81=1.70\), so \(t\approx4.83\) ns. The closed form gives 4.87 ns for A, 2.79 ns for B and 9.74 ns for C. Integrating the full vector equation, precession included, gives the same three values to the printed digits.

**Q:** So the same low-damping layer takes 43% less time than A or twice as much, depending on how I set the current. But in B the net field went up by a factor 2.25, and the time fell by only 1.74. Why?

**A:** The factor 2.25 applies near the pole. At the equator \(\cos\theta=0\), damping does not oppose the motion, and A and B turn at practically the same rate \(\gamma b\). In the small-angle formula this appears as a larger bracket: 2.21 for B against 1.70 for A.

It also sets a floor. For \(\alpha\to0\) at fixed current,

\[
t\to\frac1{\gamma b}\int_0^{u_0}\frac{du}{1-u^2}=\frac{\operatorname{artanh}u_0}{\gamma b},
\]

which is 2.04 ns at 30.3 μA. Going from \(\alpha=0.005\) to 0.0025 therefore gains little, 2.79 to 2.35 ns. In the other direction, \(\alpha=0.013\) takes 11.2 ns, because the current is then hardly above critical. At fixed \(i=1.4\) there is no such floor, and \(\alpha=0.0025\) takes 19.5 ns.

**Q:** What happens if the current drops below critical?

**A:** Then \(\dot\theta=0\) at \(\cos\theta=i\). A start inside that angle falls back, while a start outside it still switches. Below threshold the outcome depends on the initial fluctuation, so I restrict the comparison to \(i>1\).

**Q:** If C is twice as slow, is the low-damping layer worth having?

**A:** It can be, because C uses half the current. At fixed \(i\), \(I\propto\alpha\) and \(t\propto(1+\alpha^2)/\alpha\), so the charge \(It\) varies only as \(1+\alpha^2\). It is 147 fC in both A and C. In each case damping cancels the same fraction of the torque at each angle, so the same number of electrons is needed; in C they arrive half as fast. The Joule energy \(I^2Rt\), at fixed resistance, varies as \(\alpha(1+\alpha^2)\). With the parallel resistance of 9.55 kΩ it is 42.7 fJ for A and 21.3 fJ for C. Case B takes 24.5 fJ.

You can also choose a current between those of C and B. The time falls continuously from 9.74 to 2.79 ns as the current rises, so somewhere in between the low-damping layer matches A's 4.87 ns with less current than A.

**Q:** You left out thermal noise during the pulse. Noise is tied to damping, so might it spoil the \(1/\alpha\) law?

**A:** It preserves the law, for isotropic white noise at a common temperature. Write \(\Delta=E_b/k_BT\). The random field makes \(\mathbf m\) diffuse on the sphere with some coefficient \(D\). Without current, the Boltzmann distribution \(p\propto e^{\Delta u^2}\) must carry no flux, so the drift balances diffusion:

\[
\frac{\alpha\gamma B_k}{1+\alpha^2}\,u(1-u^2)\,p=D(1-u^2)\frac{dp}{du}=D(1-u^2)\,2\Delta u\,p .
\]

Hence \(D=\alpha\gamma B_k/[2\Delta(1+\alpha^2)]\). With current on, the drift is \(\dot u=-2\Delta D(1-u^2)(i-u)\), and the mean time \(\tau(u)\) to reach the equator obeys

\[
D\left\{\frac{d}{du}\left[(1-u^2)\frac{d\tau}{du}\right]-2\Delta(1-u^2)(i-u)\frac{d\tau}{du}\right\}=-1,
\]

with \(\tau(0)=0\) and \(\tau\) regular at \(u=1\). Damping enters through \(D\) alone, so at fixed \(i\) and \(\Delta\) we again have \(\tau\propto1/D\propto(1+\alpha^2)/\alpha\).

As a test, 3000 random trajectories of the vector equation were run at \(i=1.4\) for each of two dampings, from Boltzmann-distributed starts in the upper well. In units of \(1/(\gamma B_k)\), the mean was \(73.4\pm0.5\) for \(\alpha=0.05\), where the equation gives 73.0, and \(36.9\pm0.3\) for \(\alpha=0.10\), where it gives 36.8.

**Q:** And for my three cases?

**A:** The mean times become 4.13, 2.88 and 8.27 ns for A, B and C. The order is unchanged, and C still takes twice as long as A. With the same spread of starts but no noise in the pulse, the means would be 5.66, 3.14 and 11.3 ns, so noise shortens the average here. These are means; a write pulse with a small error rate must be longer.

**Q:** How close is all this to a real junction?

**A:** The damping, anisotropy field and current densities of 5 to 10 MA/cm² are in the usual rough range for such devices. A barrier of \(38\,k_BT\) is low for ten-year storage. Real junctions depart from the model in several ways:

- The torque efficiency varies with angle. With \(\eta=P/(1+P^2\cos\theta)\), the noise-free times become 4.45, 2.58 and 8.90 ns, about 8 to 9% shorter.
- The layer is not rigid. A non-uniform mode feels an extra exchange field \(2Ak^2/M_s\). For a disc with free edges and a rough stiffness \(A=15\) pJ/m, the first such mode starts to grow from the upright state at about \(3\,I_c\), with dipolar fields left out. Dipolar fields raise this by about 0.2 in first order, but the stiffness matters more: \(A=10\) pJ/m gives \(2.4\,I_c\) and \(A=20\) pJ/m gives \(3.7\,I_c\) without dipolar fields, or about \(2.6\,I_c\) and \(3.9\,I_c\) with them. Case B, at 2.8, may lie on either side of the limit, so the rigid-moment result is least secure there.
- The junction heats. Take steady conduction through two metal leads, one on each side, each 30 nm long and as wide as the junction, followed by spreading into a large body. With a conductivity of 20 W/(m K) throughout, this gives a rise of roughly 26 K in the parallel state for A and B, and 56 K in the antiparallel state if the current is held. For C it is a quarter of that. I have not computed how this changes the times.
- The barrier limits the current. For a resistance-area product of 3 Ω μm², A and B need 0.29 V at the start and an estimated 0.61 V after reversal, against a breakdown level of very roughly 1 V. The 0.61 V and the 56 K above use the zero-bias ratio \(R_{AP}/R_P=1+2P^2/(1-P^2)=2.125\); the magnetoresistance falls with bias, so both are upper estimates.

In a real material, a change that lowers \(\alpha\) may also alter \(B_k\), \(M_s\) or \(\eta\), and the comparison here holds those fixed.

**Q:** Then I should restate my claim. For the same starting angle and otherwise equal layers, the low-damping one reaches the equator sooner at the same current above threshold. At the same multiple of critical current it gets there later, with about the same charge and less energy.

**A:** Yes, for \(\alpha<1\) in the rigid-moment model, with the energy compared at equal resistance. The fixed-current half was proved without noise in the pulse. With noise it holds for A and B, but it can fail when the start is very close to the axis, where the stronger noise of the higher damping supplies the first tilt: from 0.005 rad at 30.3 μA the mean time is 3.52 ns for \(\alpha=0.001\) and 3.39 ns for \(\alpha=0.0025\). The charges are nearly equal only when \(\alpha^2\ll1\), as it is here. The remaining values are in the numerical output below.

## Numbers as computed

```
diameter, thickness (nm): 20.0, 2.0
magnetization (kA/m): 1000
anisotropy field (mT): 500
temperature (K): 300
polarization, efficiency: 0.6000, 0.4412
gamma (1e11 rad/(s T)): 1.7609
barrier (eV): 0.9804
barrier / kT: 37.92
start angle (deg): 9.30
time unit 1/(gamma Bk) (ps): 11.358
Cases A, B, C = reference, same current, same ratio
damping A, B, C: 0.010, 0.005, 0.005
critical current A, B, C (uA): 21.64, 10.82, 10.82
current A, B, C (uA): 30.29, 30.29, 15.15
I/Ic A, B, C: 1.40, 2.80, 1.40
current density A, B, C (MA/cm2): 9.64, 9.64, 4.82
torque field b A, B, C (mT): 7.00, 7.00, 3.50
damping field alpha*Bk A, B, C (mT): 5.00, 2.50, 2.50
net field A, B, C (mT): 2.00, 4.50, 1.00
time, full equation A, B, C (ns): 4.8679, 2.7938, 9.7351
time, closed form A, B, C (ns): 4.8679, 2.7938, 9.7351
time, small-angle form A, B, C (ns): 4.8281, 2.7920, 9.6554
time ratios B/A, C/A: 0.5739, 1.9999
charge A, B, C (fC): 147.46, 84.63, 147.45
energy at parallel resistance A, B, C (fJ): 42.66, 24.48, 21.33
zero-damping floor at current of A (ns): 2.0353
Scan: damping, time at current of A (ns), time at I/Ic of A (ns)
  0.0025, 2.346, 19.470
  0.0050, 2.794, 9.735
  0.0075, 3.507, 6.490
  0.0100, 4.868, 4.868
  0.0130, 11.173, 3.745
deep end point: distance from -z (rad): 0.0010
deep end point: torque field (mT): 50.0
deep end point: time at damping 0.010, 0.005 (ns): 1.0996, 1.1219
Noise test: damping, simulated mean, std error, formula (reduced time)
  0.05, 73.36, 0.49, 72.97
  0.10, 36.95, 0.25, 36.76
thermal mean, noise in pulse A, B, C (ns): 4.134, 2.878, 8.267
thermal mean, no noise in pulse A, B, C (ns): 5.656, 3.144, 11.310
time, angle-dependent efficiency A, B, C (ns): 4.452, 2.581, 8.903
I/Ic where first non-uniform mode grows: 3.03
resistance-area product (ohm um2): 3.0
parallel resistance (kohm): 9.55
voltage, parallel A, B, C (V): 0.289, 0.289, 0.145
voltage, antiparallel A, B, C (V): 0.615, 0.615, 0.307
rough steady heating, parallel A, B, C (K): 26.4, 26.4, 6.6
rough steady heating, antiparallel A, B, C (K): 56.1, 56.1, 14.0
```
